**Direct interband tunnelling rate in a uniform field**

In atomic units the generation rate per volume is G = A F² exp(−B/F), with A = √m_r/(2π³√E_g) and B = (π/2)√m_r E_g^(3/2). Here F is the force on an electron, E_g the direct gap and m_r the reduced mass; both spins are counted, the valence band is full and the conduction band is empty. The program integrates the time-dependent four-component equation at 4, 6 and 9 MV/cm and asserts the transition probability, the absolute rate and the field power of the prefactor, which comes out as 1.9996 in bulk and 1.4999 for a sheet. It also asserts the arrival rate at the gap with a driven, filled lattice band, the rate at the example field with barrier integrals and a transverse quadrature, and the weak-field factor π²/9 of first-order theory. For a CdTe layer with rough parameters at 1 MV/cm, the output gives, for light holes alone, G = 1.14 × 10²² cm⁻³ s⁻¹ and a current density of 1.8 × 10⁻³ A/cm² for a width of 25 nm. The remaining lines estimate neglected effects, of which the band shape inside the gap and midgap traps can change the leakage most.

## Numerical verification

```python
"""
Direct interband tunnelling in a uniform field, summed over transverse k.

Result under test (atomic units, both spins, pairs per volume and time):
    G = A F^2 exp(-B/F)
    A = sqrt(m_r) / (2 pi^3 sqrt(E_g)),  B = (pi/2) sqrt(m_r) E_g^(3/2)
F   : force of the uniform field on an electron
E_g : direct gap;  m_r : reduced mass, 1/m_r = 1/m_c + 1/m_v
Model: H = (E_g/2) beta + v alpha.k, with v = sqrt(E_g/m_r)/2,
full valence band, empty conduction band.
The transverse gap is E_perp = sqrt(E_g^2 + 4 v^2 k_perp^2).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

pi = np.pi
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_M = sc.physical_constants["Bohr radius"][0]
TIME_S = sc.physical_constants["atomic unit of time"][0]
FIELD_VM = sc.physical_constants["atomic unit of electric field"][0]
MV_CM = 1e8 / FIELD_VM                 # 1 MV/cm in atomic units
NM = 1e-9 / BOHR_M                     # 1 nm in bohr
PER_CM3_S = 1 / ((BOHR_M * 100) ** 3 * TIME_S)
PER_A3_S = 1 / ((BOHR_M * 1e10) ** 3 * TIME_S)


def exponent(force, gap, mass):
    return pi / 2 * np.sqrt(mass) * gap ** 1.5 / force


def prefactor(force, gap, mass):
    return force ** 2 * np.sqrt(mass / gap) / (2 * pi ** 3)


def generation(force, gap, mass):
    return prefactor(force, gap, mass) * np.exp(-exponent(force, gap, mass))


# ---- example parameters: rough typical values for CdTe ----
gap_ev, mass_c, mass_lh, mass_hh = 1.5, 0.1, 0.1, 0.6
field_mv, width_nm = 1.0, 25.0
gap = gap_ev / HARTREE_EV
mass_r = mass_c * mass_lh / (mass_c + mass_lh)
vel = 0.5 * np.sqrt(gap / mass_r)
force = field_mv * MV_CM

# ---- test 1: time-dependent four-component equation, strong fields ----
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
alpha_x, alpha_y, alpha_z = (np.kron(sx, s) for s in (sx, sy, sz))
beta = np.kron(sz, np.eye(2))

test_mv = np.array([4.0, 6.0, 9.0])
test_force = test_mv * MV_CM
nodes, weights = np.polynomial.legendre.leggauss(16)
q = np.concatenate(([0.0], nodes + 1))         # scaled k_perp, 0 to 2
scale = np.sqrt(test_force / vel)
k_perp = scale[:, None] * q[None, :]
k_flat = k_perp.ravel()
f_flat = np.repeat(test_force, len(q))
angle = 0.6                                    # oblique transverse direction
M = (gap / 2 * beta[None] + vel * k_flat[:, None, None]
     * (np.cos(angle) * alpha_y + np.sin(angle) * alpha_z)[None])
k_end = 30 * gap / (2 * vel)
n_steps = 20000
dk = 2 * k_end / n_steps
half_dt = (dk / f_flat / 2)[:, None, None]
m_sq = (gap ** 2 / 4 + vel ** 2 * k_flat ** 2)[:, None, None]
psi = np.linalg.eigh(M - vel * k_end * alpha_x)[1][:, :, :2]
upper = np.linalg.eigh(M + vel * k_end * alpha_x)[1][:, :, 2:]
# fourth-order commutator-free steps; alpha_x reverses the component order
for i in range(n_steps):
    for frac in (1 / 6, 5 / 6):
        p = vel * (-k_end + (i + frac) * dk)
        energy = np.sqrt(m_sq + p * p)
        phase = energy * half_dt
        psi = (np.cos(phase) * psi - 1j * np.sin(phase) / energy
               * (M @ psi + p * psi[:, ::-1]))
overlap = np.conj(np.swapaxes(upper, 1, 2)) @ psi
T_num = (np.sum(np.abs(overlap) ** 2, axis=(1, 2)) / 2).reshape(k_perp.shape)
gap_perp_sq = gap ** 2 + 4 * vel ** 2 * k_perp ** 2
T_formula = np.exp(-pi * gap_perp_sq / (4 * vel * test_force[:, None]))
visible = T_formula > 1e-4
dev_T = np.max(np.abs(T_num / T_formula - 1)[visible])
assert dev_T < 0.01        # finite start and end of the sweep

k_in, T_in = k_perp[:, 1:], T_num[:, 1:]
sum_2d = scale * np.sum(weights * k_in * T_in, axis=1) / (2 * pi)
sum_1d = 2 * scale * np.sum(weights * T_in, axis=1) / (2 * pi)
arrival = 2 * test_force / (2 * pi)            # both spins
G_num = arrival * sum_2d
dev_G = np.max(np.abs(G_num / generation(test_force, gap, mass_r) - 1))
assert dev_G < 0.005
power_3d = np.polyfit(np.log(test_force), np.log(G_num / T_num[:, 0]), 1)[0]
power_sheet = np.polyfit(np.log(test_force),
                         np.log(arrival * sum_1d / T_num[:, 0]), 1)[0]
assert abs(power_3d - 2) < 0.01 and abs(power_sheet - 1.5) < 0.01

# ---- test 2: a filled lattice band counts the arrivals at the gap ----
# H(k) = sin(k) sigma_x + m sigma_z has two equal gaps, at k = 0 and pi.
n_k, m_lat, f_lat, dk_lat = 1200, 0.05, 0.004, 0.0005
k0 = 2 * pi * np.arange(n_k) / n_k
theta = np.arctan2(np.sin(k0), m_lat)
a, b = -np.sin(theta / 2) + 0j, np.cos(theta / 2) + 0j
excited = []
for i in range(3200):
    s = np.sin(k0 + (i + 0.5) * dk_lat)
    energy = np.sqrt(s * s + m_lat ** 2)
    c = np.cos(energy * dk_lat / f_lat)
    d = -1j * np.sin(energy * dk_lat / f_lat) / energy
    a, b = c * a + d * (m_lat * a + s * b), c * b + d * (s * a - m_lat * b)
    if i + 1 in (1600, 3200):
        theta = np.arctan2(np.sin(k0 + (i + 1) * dk_lat), m_lat)
        amp = np.cos(theta / 2) * a + np.sin(theta / 2) * b
        excited.append(np.sum(np.abs(amp) ** 2) / n_k)
rate_lat = (excited[1] - excited[0]) / (1600 * dk_lat / f_lat)
rate_count = 2 * f_lat / (2 * pi) * np.exp(-pi * m_lat ** 2 / f_lat)
ratio_lat = rate_lat / rate_count
assert abs(ratio_lat - 1) < 0.015


# ---- test 3: barrier integral and transverse quadrature, example field ----
def barrier(gap_perp, lower=-1.0):
    """2 * integral of kappa dx, from energy lower*gap_perp/2 to upper edge."""
    def kappa(e):
        return np.sqrt(max(gap_perp ** 2 / 4 - e * e, 0.0)) / vel
    return 2 * quad(kappa, lower * gap_perp / 2, gap_perp / 2)[0] / force


S = exponent(force, gap, mass_r)
S_half = barrier(gap, 0.0)
assert abs(barrier(gap) / S - 1) < 1e-6
assert abs(S_half / S - 0.5) < 1e-6
k_width = np.sqrt(force / (pi * vel))          # T falls by e at this k_perp
x, w = np.polynomial.legendre.leggauss(40)
kq, wq = 3 * k_width * (x + 1), 3 * k_width * w
gaps_q = np.sqrt(gap ** 2 + 4 * vel ** 2 * kq ** 2)
Tq = np.exp(-np.array([barrier(g) for g in gaps_q]))
G_quad = 2 * force / (2 * pi) * np.sum(wq * kq * Tq) / (2 * pi)
G = generation(force, gap, mass_r)
assert abs(G_quad / G - 1) < 1e-5
mean_gap = np.sum(wq * kq * Tq * gaps_q) / np.sum(wq * kq * Tq)


# ---- test 4: first-order adiabatic perturbation theory ----
def first_order_ratio(lam):
    """First-order probability over exp(-pi*lam/2), on a shifted contour."""
    u = np.linspace(-5, 5, 400001)
    z = u + 1j * (pi / 2 - lam ** (-1 / 3))
    expo = 0.5j * lam * (z + np.sinh(2 * z) / 2) + pi * lam / 4
    return abs(0.5 * np.sum(np.exp(expo) / np.cosh(z)) * (u[1] - u[0])) ** 2


ratio_weak = first_order_ratio(1000.0)
ratio_here = first_order_ratio(2 * S / pi)
assert abs(ratio_weak / (pi ** 2 / 9) - 1) < 0.01

# ---- test 5: field sensitivity of the complete rate ----
eps = 1e-4
log_slope = (np.log(generation(force * (1 + eps), gap, mass_r))
             - np.log(generation(force * (1 - eps), gap, mass_r))) \
    / (np.log(1 + eps) - np.log(1 - eps))
assert abs(log_slope - (2 + S)) < 1e-4

# ---- layer current and sizes of neglected effects ----
usable = width_nm * NM - mean_gap / force
assert usable > 0
usable_cm = usable * BOHR_M * 100
G_cm = G * PER_CM3_S
J = sc.e * G_cm * usable_cm
drop_ev = field_mv * width_nm * 0.1            # 1 MV/cm = 0.1 V/nm
surplus_ev = drop_ev - gap_ev
assert surplus_ev < gap_ev                     # too little for impact ionization without tunnelling


def kappa_parabolic(e):
    return np.sqrt(2 * mass_c * (gap / 2 - abs(e)))


S_par = 4 * quad(kappa_parabolic, 0, gap / 2)[0] / force
mass_r_hh = mass_c * mass_hh / (mass_c + mass_hh)
hh_ratio = generation(force, gap, mass_r_hh) / G
mass_ratio = generation(force, gap, 1.1 * mass_r) / G
field_ratio = generation(1.05 * force, gap, mass_r) / G
gap_slope_mev, heating_k = 0.3, 100.0          # rough gap narrowing
gap_hot = gap - gap_slope_mev * 1e-3 * heating_k / HARTREE_EV
hot_ratio = generation(force, gap_hot, mass_r * gap_hot / gap) / G
attempt = 1e13                                 # rough trap attempt rate, 1/s
trap_density = G_cm / (0.5 * attempt * np.exp(-S_half))
drift_cm_s = 1e7                               # rough saturated drift speed
density = G_cm * usable_cm / drift_cm_s
kT = sc.k * 300 / sc.e / HARTREE_EV
N_c = 2 * (mass_c * kT / (2 * pi)) ** 1.5 / (BOHR_M * 100) ** 3
lattice_nm = 0.65                              # rough cubic lattice constant
zone_nm = 2 * pi / lattice_nm

print("TESTS")
print("strong test fields (MV/cm):", *test_mv)
print(f"largest relative error of T: {dev_T:.1e}")
print(f"largest relative error of G: {dev_G:.1e}")
print(f"field power of prefactor, bulk: {power_3d:.4f}")
print(f"field power of prefactor, sheet: {power_sheet:.4f}")
print(f"filled lattice band, rate/formula: {ratio_lat:.4f}")
print(f"barrier + transverse quadrature, G/formula: {G_quad / G:.6f}")
print(f"first-order factor, weak field: {ratio_weak:.4f}")
print(f"pi^2/9: {pi ** 2 / 9:.4f}")
print(f"first-order factor, example field: {ratio_here:.4f}")
print("EXAMPLE: CdTe layer, rough parameters")
print(f"gap: {gap_ev:.2f} eV")
print(f"electron, light-hole mass: {mass_c:.2f}, {mass_lh:.2f} m_e")
print(f"reduced mass: {mass_r:.3f} m_e")
print(f"field: {field_mv:.2f} MV/cm; width: {width_nm:.1f} nm")
print(f"gap in atomic units: {gap:.5f} hartree")
print(f"force in atomic units: {force:.4e}")
print(f"band velocity v: {vel:.4f} atomic units")
print(f"tunnelling length E_g/F: {gap / force / NM:.2f} nm")
print(f"exponent B/F: {S:.3f}")
print(f"B: {S * field_mv:.3f} MV/cm")
print(f"T at k_perp = 0: {np.exp(-S):.3e}")
print(f"transverse 1/e wavevector: {k_width * NM:.4f} 1/nm")
print(f"zone boundary 2pi/a, rough: {zone_nm:.1f} 1/nm")
print(f"mean transverse gap: {mean_gap * HARTREE_EV:.4f} eV")
print(f"prefactor A F^2: {prefactor(force, gap, mass_r) * PER_CM3_S:.3e}"
      " cm^-3 s^-1")
print(f"G: {G_cm:.3e} cm^-3 s^-1")
print(f"G converted: {G * PER_A3_S:.3e} angstrom^-3 s^-1")
print(f"d ln G / d ln F: {log_slope:.3f}")
print("field (MV/cm), exponent, prefactor and G (cm^-3 s^-1):")
for f_mv in (0.8, 1.0, 1.2):
    f = f_mv * MV_CM
    print(f"  {f_mv:.1f}  {exponent(f, gap, mass_r):.3f}"
          f"  {prefactor(f, gap, mass_r) * PER_CM3_S:.3e}"
          f"  {generation(f, gap, mass_r) * PER_CM3_S:.3e}")
print(f"usable generation length: {usable / NM:.2f} nm")
print(f"current density: {J:.3e} A/cm2")
print("NEGLECTED EFFECTS")
print(f"usable length / width: {usable / NM / width_nm:.3f}")
print(f"parabolic-barrier exponent: {S_par:.3f}")
print(f"T factor, parabolic barrier: {np.exp(S - S_par):.3e}")
print(f"G factor, reduced mass +10%: {mass_ratio:.3f}")
print(f"G factor, field +5%: {field_ratio:.3f}")
print(f"heavy-hole mass, rough: {mass_hh:.2f} m_e")
print(f"two-band G factor at heavy-hole mass, not the heavy-hole rate: {hh_ratio:.2e}")
print(f"gap narrowing, rough: {gap_slope_mev:.1f} meV/K")
print(f"G factor, {heating_k:.0f} K hotter: {hot_ratio:.3f}")
print(f"trap attempt rate, rough: {attempt:.0e} 1/s")
print(f"midgap traps that match G: {trap_density:.2e} cm^-3")
print(f"drift speed, rough: {drift_cm_s:.0e} cm/s")
print(f"generated electron density: {density:.2e} cm^-3")
print(f"band-edge density of states, 300 K: {N_c:.2e} cm^-3")
print(f"potential energy drop: {drop_ev:.2f} eV")
print(f"largest carrier energy after tunnelling: {surplus_ev:.2f} eV")
print("done: every assertion held")
```

Output:

```
TESTS
strong test fields (MV/cm): 4.0 6.0 9.0
largest relative error of T: 1.8e-03
largest relative error of G: 1.6e-04
field power of prefactor, bulk: 1.9996
field power of prefactor, sheet: 1.4999
filled lattice band, rate/formula: 1.0006
barrier + transverse quadrature, G/formula: 1.000000
first-order factor, weak field: 1.1017
pi^2/9: 1.0966
first-order factor, example field: 1.1762
EXAMPLE: CdTe layer, rough parameters
gap: 1.50 eV
electron, light-hole mass: 0.10, 0.10 m_e
reduced mass: 0.050 m_e
field: 1.00 MV/cm; width: 25.0 nm
gap in atomic units: 0.05512 hartree
force in atomic units: 1.9447e-04
band velocity v: 0.5250 atomic units
tunnelling length E_g/F: 15.00 nm
exponent B/F: 23.376
B: 23.376 MV/cm
T at k_perp = 0: 7.048e-11
transverse 1/e wavevector: 0.2052 1/nm
zone boundary 2pi/a, rough: 9.7 1/nm
mean transverse gap: 1.5314 eV
prefactor A F^2: 1.620e+32 cm^-3 s^-1
G: 1.142e+22 cm^-3 s^-1
G converted: 1.142e-02 angstrom^-3 s^-1
d ln G / d ln F: 25.376
field (MV/cm), exponent, prefactor and G (cm^-3 s^-1):
  0.8  29.220  1.037e+32  2.118e+19
  1.0  23.376  1.620e+32  1.142e+22
  1.2  19.480  2.333e+32  8.091e+23
usable generation length: 9.69 nm
current density: 1.772e-03 A/cm2
NEGLECTED EFFECTS
usable length / width: 0.387
parabolic-barrier exponent: 28.061
T factor, parabolic barrier: 9.233e-03
G factor, reduced mass +10%: 0.335
G factor, field +5%: 3.356
heavy-hole mass, rough: 0.60 m_e
two-band G factor at heavy-hole mass, not the heavy-hole rate: 9.48e-04
gap narrowing, rough: 0.3 meV/K
G factor, 100 K hotter: 2.524
trap attempt rate, rough: 1e+13 1/s
midgap traps that match G: 2.72e+14 cm^-3
drift speed, rough: 1e+07 cm/s
generated electron density: 1.11e+09 cm^-3
band-edge density of states, 300 K: 7.94e+17 cm^-3
potential energy drop: 2.50 eV
largest carrier energy after tunnelling: 1.00 eV
done: every assertion held
```
